**Problem**

The electron density outside a surface decays as n = n₀ exp(−kz). A plane-wave calculation adds an error δn of rms size σ, so that the relative noise is η = σ/n. Estimate the relative error this causes in the reduced gradient s, in the Laplacian ∇²n and in the exchange potential of a generalized gradient approximation (GGA). Below which density does noise dominate each of them? Take k = 1.2 bohr⁻¹, a density cutoff Gmax = 12 bohr⁻¹ and σ = 10⁻⁷ bohr⁻³, and compare the PBE and B88 exchange functionals.

**Solution**

Atomic units are used and the density is spin-unpolarized. The parameters are round model values. The decay constant corresponds to an ionization energy k²/8 = 0.18 hartree, and the cutoff to Gmax²/2 = 72 hartree.

**1. The noise model**

Plane waves do not know where the vacuum is. If the Fourier components c(G) of an isolated layer are cut off at Gmax, the missing part at distance z is proportional to

∫ c(G) cos(Gz) dG from Gmax to ∞ ≈ −c(Gmax) sin(Gmax z)/z,

by one integration by parts. It falls as 1/z, while the density falls exponentially.

As an illustration, take layers exp(−k|z|), smoothed by a Gaussian of width 0.2 bohr and repeated every 40 bohr. Summing their Fourier series shows that between the windows z = 6–8 and 14–16 bohr the rms density drops to 7×10⁻⁵ of its value, but the rms truncation error only to 0.56.

I therefore take σ as locally constant. Its size is an input that depends on the calculation. The wavevectors G are assumed to fill the ball |G| ≤ Gmax evenly, with random phases. Let u point up the density gradient, towards the surface, and let G_u and G⊥ be the components of G along and across it. The radial averages over the ball are

⟨G²⟩ = (3/5)Gmax², ⟨G⁴⟩ = (3/7)Gmax⁴.

For the direction cosine c = G_u/G, ⟨c²⟩ = 1/3 and ⟨c⁴⟩ = 1/5. Hence ⟨c²(1−c²)⟩ = 2/15 and ⟨(1−c²)²⟩ = 8/15. Multiplying radial and angular parts gives

⟨G_u²⟩ = Gmax²/5, ⟨G⊥²⟩ = 2Gmax²/5,
⟨G_u⁴⟩ = 3Gmax⁴/35, ⟨G_u²G⊥²⟩ = 2Gmax⁴/35, ⟨G⊥⁴⟩ = 8Gmax⁴/35.

The random phases make δn and its second derivatives uncorrelated with its first derivatives at the same point, because the average of cosine times sine vanishes. Write g = Gmax/k, which is 10 here.

**2. Reduced gradient and Laplacian**

The definition is

s = |∇n|/(C n^(4/3)), C = 2(3π²)^(1/3).

In the clean tail |∇n| = kn, so s = k/(C n^(1/3)), which grows outwards. To first order the noise changes |∇n| by ∂ᵤδn; the transverse gradient enters at second order. Differentiating ln s gives

δs/s = ∂ᵤδn/(kn) − (4/3) δn/n.

The two terms are uncorrelated, so their variances add. The relative rms error is ηM_s, with

M_s = √(g²/5 + 16/9) = √(20 + 1.78) = 4.67.

The clean Laplacian is k²n, and each noise component is multiplied by −G². Its relative rms error is ηM_L, with

M_L = √(⟨G⁴⟩)/k² = √(3/7) g² = 65.5.

If all the noise sat on the cutoff shell |G| = Gmax, the averages ⟨G_u²⟩ = Gmax²/3 and ⟨G⁴⟩ = Gmax⁴ would give 5.9 and 100 instead. These two isotropic spectra differ by a factor 1.3 to 1.5. Other spectra differ more. The truncation error of the laterally uniform layer in section 1 has G along u with |G| ≈ Gmax, so ⟨G_u²⟩ = Gmax² and M_s = √(g² + 16/9) = 10.1, a factor 2.2 above the ball value. Noise at long wavelengths is amplified much less.

**3. The clean exchange potential**

Write p = |∇n| and the exchange energy density as

f(n,p) = −A n^(4/3) F(s), A = (3/4)(3/π)^(1/3).

Subscripts on f are partial derivatives; primes on F are derivatives with respect to s. The potential is

v = f_n − ∇·(f_p ∇n/p).

Three relations are needed: ∂s/∂n = −4s/(3n), ∂s/∂p = 1/(C n^(4/3)), and k/C = s n^(1/3). Along the tail, dn/du = kn and ds/du = −ks/3. Then

f_n = −(4/3)A n^(1/3)(F − sF′),
f_p = −(A/C)F′,
df_p/du = (A/C)(ks/3)F″ = A n^(1/3) s²F″/3.

Since ∇n/p is the constant unit vector along u, v = f_n − df_p/du, or

v = −A n^(1/3) B, B = (4/3)(F − sF′) + s²F″/3.

**4. Its response to noise**

The vector f_p∇n/p changes along u by f_np δn + f_pp ∂ᵤδn, and across u by (f_p/p)∇⊥δn, since a transverse gradient turns the vector without changing p. Taking the divergence, the two terms f_np ∂ᵤδn cancel, and

δv = [f_nn − d(f_np)/du] δn − [d(f_pp)/du] ∂ᵤδn − f_pp ∂ᵤ²δn − (f_p/p)∇⊥²δn.

The coefficients follow from the relations above:

f_nn = −(4/9)A n^(−2/3)(F − sF′ + 4s²F″),
f_np = (4A/3C) sF″/n,
d(f_np)/du = −(4/9)A n^(−2/3) s²(4F″ + sF‴),
f_pp = −(A/C²) n^(−4/3)F″ = −A n^(−2/3) s²F″/k²,
d(f_pp)/du = A n^(−2/3) s²(4F″ + sF‴)/(3k),
f_p/p = −A n^(−2/3) sF′/k².

In the first bracket the terms in s²F″ cancel. Division by v gives

δv/v = a₀ δn/n + a₁ ∂ᵤδn/(kn) − a_L ∂ᵤ²δn/(k²n) − a_T ∇⊥²δn/(k²n),

a₀ = (4/9)(F − sF′ − s³F‴)/B,
a₁ = s²(4F″ + sF‴)/(3B),
a_L = s²F″/B, a_T = sF′/B.

For one plane wave the even terms combine to a₀ + (a_L G_u² + a_T G⊥²)/k², and the odd term has amplitude a₁G_u/k. Squaring and averaging over the ball,

M_v² = a₀² + (2/5)a₀g²(a_L + 2a_T) + (g⁴/35)(3a_L² + 4a_La_T + 8a_T²) + a₁²g²/5.

The amplification depends on the functional, and on density through s.

**5. Two functionals**

PBE exchange has

F = 1 + κ − κ/(1 + μs²/κ), κ = 0.804, μ ≈ 0.2195.

B88 has, with x = 2^(1/3)Cs, β = 0.0042 and D = (3/2)(3/4π)^(1/3),

F = 1 + βx²/[D(1 + 6βx asinh x)].

At n = 10⁻⁴ bohr⁻³, s = 4.18. For PBE, a₀ = −0.015, a_L = −0.306, a_T = 0.133 and a₁ = −0.122. The four terms of M_v², in the order written, are about 0.0002, 0.02, 74.2 and 0.3, so M_v = 8.6. For B88, a_T = 0.931 and M_v = 43. The g⁴ term dominates in both cases: the potential contains second derivatives of the density.

The table gives M_v and the linear relative error ηM_v for σ = 10⁻⁷ bohr⁻³.

| n (bohr⁻³) | s | M_v PBE | M_v B88 | error PBE | error B88 |
|---|---|---|---|---|---|
| 10⁻² | 0.90 | 10.4 | 10.3 | 0.0001 | 0.0001 |
| 10⁻³ | 1.94 | 15.3 | 23.6 | 0.0015 | 0.0024 |
| 10⁻⁴ | 4.18 | 8.6 | 43 | 0.009 | 0.043 |
| 10⁻⁵ | 9.0 | 2.3 | 67 | 0.023 | 0.67 |
| 10⁻⁶ | 19.4 | 0.54 | 98 | 0.05 | 9.8 |

The last row is a formal extrapolation: there ηM_s = 0.47, which is not small.

The tails explain the contrast. For PBE at large s, F ≈ 1 + κ − κ²/(μs²), so B → (4/3)(1 + κ) and

a_L ≈ −9κ²/[2μ(1 + κ)s²], a_T ≈ 3κ²/[2μ(1 + κ)s²].

At fixed g both vanish. In a₁ the terms s²F″ and s³F‴ each fall as 1/s², so it vanishes too, and faster still because the leading parts of 4F″ and sF‴ cancel. What remains is a₀ → 1/3, the response of a potential proportional to n^(1/3). The far PBE tail is insensitive to noise because its enhancement factor has become flat.

For B88 at large s, F ≈ bs/ℓ, where b is a constant and ℓ = ln(2x). Then F − sF′ ≈ bs/ℓ² and s²F″ ≈ −bs/ℓ², so B ≈ bs/ℓ². This gives a_L → −1 and a_T ≈ ℓ to leading order. The clean potential is small through cancellation, while the transverse response is not, so the amplification keeps growing logarithmically. The densities in the table are still far from this limit.

**6. Where noise dominates**

I call a quantity lost when its error reaches its clean value in 31.7 % of points. For a linear Gaussian error this is the condition that the relative rms error is one, hence

n_c = σM(n_c).

For the first two quantities M is constant:

n_s = 10⁻⁷ × 4.67 = 4.7×10⁻⁷ bohr⁻³,
n_L = 10⁻⁷ × 65.5 = 6.5×10⁻⁶ bohr⁻³.

The Laplacian is linear in the density, so its estimate needs no small-noise assumption. For s the threshold lies at ηM_s = 1, the edge of the linear regime. I therefore also sampled the full nonlinear expressions: Gaussian noise filtered to the ball on a 48³ Fourier grid was added to the clean density and its derivatives, and n was lowered until the criterion was met. Points with nonpositive density counted as lost. This gives 5.3×10⁻⁷ bohr⁻³ for s, 14 % above the linear estimate.

For B88, solving n = σM_v(n) numerically gives

n_v(B88) = 7.1×10⁻⁶ bohr⁻³.

The relative density noise there is only 1.4 %, so ηM_s = 0.07 and the linear law applies. Sampling also gives 7.1×10⁻⁶ bohr⁻³.

For PBE exchange, sampling gives

n_v(PBE) = 4.9×10⁻⁸ bohr⁻³ = 0.49σ.

This is where the density itself is lost. Gaussian noise makes the density nonpositive in 31 % of points at n = 0.49σ, which accounts for nearly all of the permitted 31.7 %. The precise factor therefore reflects the counting rule; the physical statement is n_v ~ σ.

In other units, the thresholds for s (sampled), the Laplacian, B88 and PBE are 3.6×10⁻⁶, 4.4×10⁻⁵, 4.8×10⁻⁵ and 3.3×10⁻⁷ Å⁻³. Measured outwards from the contour n = 10⁻³ bohr⁻³, the distance is ln(10⁻³/n_c)/k. It is 4.1 bohr for B88 and 8.3 bohr for PBE.

**7. Limits of the estimate**

At fixed σ, n_L is proportional to Gmax², that is, to the cutoff energy. A higher cutoff helps the Laplacian only if it lowers σ faster than it admits short waves.

The linear law can mislead for PBE when the noise is large. With σ = 10⁻⁵ bohr⁻³ it gives a relative rms error of 0.86 at n = 10⁻⁴ bohr⁻³, which suggests a threshold just below that density. Sampling puts it at 5.1×10⁻⁶ bohr⁻³, again about 0.5σ. In between, ηM_s passes one and the linear law has no authority. The criterion counts points, not the size of their errors, so a minority of points may be badly wrong above the threshold.

Adding PBE correlation changes little here. At n = 10⁻⁴ bohr⁻³ and σ = 10⁻⁷ bohr⁻³ the rms noise in the potential falls from 5.1×10⁻⁴ to 4.2×10⁻⁴ hartree, and the sampled threshold stays at 0.49σ.

The results assume a single exponential tail, no density cutoff or smoothing in the evaluation of the functional, and isotropic noise. The last assumption matters for the comparison of the functionals. For noise with G along u and |G| = Gmax the transverse term drops out, and M_v² = (a₀ + a_L g²)² + a₁²g². At n = 10⁻⁴ bohr⁻³ this gives 31 for PBE and 16 for B88 (a₀ = 0.299, a_L = −0.163, a₁ = −0.178), the reverse of the order in the table.
